Dirac-Coulomb bound-state energies and the sign rule for n_r = 0, part 2

A Dirac electron is bound by a point nucleus, V = −a/r, a = Zα (silver: Z = 47), ħ = m = c = 1. The upper spinor is (G/r) Ω_κm, the lower i(F/r) Ω_−κm;

  (σ·L + 1) Ω_κm = −κ Ω_κm,   (3)

so κ = −(l+1) for j = l+½, κ = l for j = l−½, and

  G′ + κG/r = (E + 1 + a/r) F,   (7a)
  F′ − κF/r = −(E − 1 + a/r) G.   (7b)

With γ = √(κ²−a²), 0 < a < |κ|, the levels in |E| < 1 are

  E = [1 + (a/(n_r + γ))²]^(−1/2),   (2)

with n_r = 0, 1, 2, … (0 only for κ < 0). Put p = n_r+γ, N² = n_r²+2γn_r+κ², λ = √(1−E²), ν = √((1−E)/(1+E)), ρ = λr, u, v = G ± F/ν. The regular solution is G = e^(−ρ) Σ g_k ρ^(γ+k), likewise F with f_k. With g_0 = 1, s_k = g_k+f_k/ν, D_k = k(2γ+k), k ≥ 1:

  f_0 = (γ + κ)/a.   (13)
  g_k = (γ + k − κ + aν) s_(k−1)/D_k,   (14a)
  f_k = (ν(γ + k + κ) − a) s_(k−1)/D_k.   (14b)
  s_k = 2(γ + k − η) s_(k−1) / (k(2γ + k)).   (15)
  s_0 = 1 + (γ + κ)/(aν).   (16)

Normalisable states need s_(n_r) = 0. For n_r ≥ 1,

  η = aE/λ = n_r + γ.   (19)

For n_r = 0,

  ν = −(γ + κ)/a.   (21)
  E = γ/|κ|,  λ = √(κ² − γ²)/|κ| = a/|κ|,  η = aE/λ = γ.   (22)

For κ > 0 at E = γ/κ,

  s_0 = 1 + (γ + κ)/(κ − γ) = 2κ/(κ − γ) > 0.   (23)
  s_k = s_0 2^k/(2γ+1)_k > 0 for all k.   (24)
  u = (4κγ/(κ−γ)) e^ρ ρ^(−γ) ∫₀^ρ e^(−2x) x^(2γ−1) dx.   (25)

Here (x)_k = x(x+1)…(x+k−1). Part 9: s_k/s_(k−1) ≥ 3/(2k) for k ≥ 2γ+4η. Part 7: as the nuclear radius shrinks, the r^(−γ) admixture vanishes. Part 11: for κ > 0, G or F changes sign.

12. What "negative κ" depends on

With the opposite sign in (3) every κ above changes sign. The form of the rule that needs no convention is that n_r = 0 occurs only for j = l + ½, with l the orbital momentum of the upper component.

The sign of the potential enters too. The substitution E → −E, a → −a, κ → −κ, G ↔ F turns (7a) into F′ − κF/r = (−E + 1 − a/r)G, which is (7b), and it turns (7b) into (7a). The spectrum for a < 0 is therefore the mirror image: E is minus the value (2), and n_r = 0 is allowed only for κ > 0. The same follows from (19) and (21) with a < 0. These negative-energy levels are the charge-conjugate description of a positron bound to a negative centre. For a = −47α the numerical search of part 13 finds E = −0.93934432 for κ = +1 only, and E = −0.98471933 for both κ = +1 and κ = −1.

13. The phase angle: nodes, and a search that does not use the series

Write G = R cos θ, F = R sin θ, which is possible with R > 0 because G and F of a nonzero solution of a first-order system never vanish together. With A = E − 1 + a/r and B = E + 1 + a/r, (7) gives

  dθ/dr = (GF′ − FG′)/R² = (2κ/r) sin θ cos θ − A cos²θ − B sin²θ.

Since A cos²θ + B sin²θ = E + a/r − cos 2θ, in the variable t = ln r

  dθ/dt = κ sin 2θ − a − r(E − cos 2θ).   (26)

Two properties are needed. First, G vanishes where cos θ = 0, and there dθ/dr = −B < 0 for a > 0 and E > −1. The angle crosses the values π/2 + integer × π downward only. Second, the regular solution's angle falls as E rises. Let a dot denote ∂/∂E at fixed r, so that Ȧ = Ḃ = 1. Differentiating (7) gives Ġ′ = −κĠ/r + BḞ + F and Ḟ′ = κḞ/r − AĠ − G. In (GḞ − FĠ)′ = G′Ḟ + GḞ′ − F′Ġ − FĠ′ the terms in κ/r, A and B cancel in pairs, leaving −G² − F². The quantity GḞ − FĠ equals R² ∂θ/∂E and vanishes at the origin, being bounded by a constant times r^(2γ) (in fact it goes like r^(2γ+1), because tan θ(0) does not depend on E), so

  R²(r) ∂θ/∂E = −∫₀^r R² dr′ < 0.   (27)

The node count of G follows. By (13) tan θ(0) = (γ+κ)/a for every E, and θ(0) is taken in (−π/2, π/2). For an eigenstate tan θ → −ν, so θ(∞) = −arctan ν − μπ with an integer μ, and arctan ν lies in (0, π/2). By the first property θ cannot rise through π/2, so μ ≥ 0, and it crosses each of the μ values −π/2, −3π/2, … above its final value exactly once. So μ is the number of nodes of G. Take two eigenvalues E₁ < E₂ of the same κ. By (27) θ(r; E₂) < θ(r; E₁) for all r, so −arctan ν₂ − μ₂π ≤ −arctan ν₁ − μ₁π. But ν₂ < ν₁, so −arctan ν₂ > −arctan ν₁, and the inequality forces μ₂ > μ₁. The node number rises by at least one from each level to the next.

For κ < 0 the levels start at n_r = 0, so μ ≥ n_r, and a polynomial of degree n_r has at most n_r zeros: μ = n_r. For κ > 0 the levels start at n_r = 1, so μ ≥ n_r − 1. To exclude μ = n_r, look at the sign of the top coefficient. By (16) s_0 > 0; by (15) each step k < n_r multiplies by a negative number, so s_(n_r −1) has the sign (−1)^(n_r −1). In (14a) the factor γ + n_r − κ + aν is positive for a < 1, because then γ² > κ² − 1 ≥ (κ−1)² − 1 + 2κ − 1 ≥ (κ−1)² for κ ≥ 1, so that γ + 1 − κ > 0. The product of all roots is (−1)^(n_r) g_0/g_(n_r), which is then negative, so not all roots are positive: μ = n_r − 1 for a < 1. With n = n_r + |κ|, the case κ = −(l+1) gives μ = n − l − 1, and the case κ = l gives μ = n − l − 1 as well. This is the Schrödinger node count. The forbidden state, κ = l with n_r = 0, has n = l and would need −1 nodes. The program counts the positive roots of the G polynomial for |κ| ≤ 3, n_r ≤ 4 at Z = 47 and asserts n − l − 1.

Equation (26) also locates eigenvalues with no reference to (2). As r → 0 it has fixed points at sin 2θ = a/κ, and a small deviation changes at the rate 2κ cos 2θ. For tan θ = T = (γ+κ)/a, cos 2θ = (1 − T²)/(1 + T²) = ((κ−γ) − (κ+γ))/((κ−γ) + (κ+γ)) = −γ/κ, after cancelling the common factor (κ+γ)/a². The rate is −2γ, so outward integration from any starting angle other than the second, repelling fixed point (the one of the ρ^(−γ) solution, with rate +2γ) is drawn to the regular solution, with a deviation that dies as r^(−2γ); this is the small-nucleus argument of part 7 in another form. The program integrates (26) outward from ln r = −40 with starting angle 1, and inward from a large radius with starting angle −arctan ν, and forms the difference at r = 3/|a|. An eigenvalue is an energy where the difference is a multiple of π. It asserts that the difference decreases along an energy grid, counts the multiples of π crossed, and locates each one. For silver the window runs from E = −0.99 up to a binding energy between the shells n = 3 and n = 4, for |κ| ≤ 3. The number of levels for each κ is asserted to equal the number allowed by the rule, and each energy to agree with (2) within 10⁻⁸ mc². The same is asserted, with |κ| ≤ 2 and a window that takes in the second shell and stops short of the third, for the repulsive case and for a = 0.9. In the latter, where γ < ½, the search finds 0.43588989 and 0.84731632 for κ = −1 and only 0.84731632 for κ = +1.

14. Shell structure and the small-a limit

Set n = n_r + |κ| and q = |κ| = j + ½. In (2), n_r + γ = n − (q − γ), so the energy depends on n and j only. For given n, q runs from 1 to n. For q < n, n_r ≥ 1 and both signs of κ occur, with 2q values of m each. For q = n only κ = −n occurs. The number of states is

  Σ_(q=1)^(n−1) 4q + 2n = 2n(n−1) + 2n = 2n².

Without the sign rule another 2n states would be added. The levels found by the numerical search for silver group into 2, 8 and 18 states.

For small a, γ = q√(1 − a²/q²) = q − a²/(2q) − a⁴/(8q³) − …, so p = n(1 − ε) with ε = a²/(2qn) + a⁴/(8q³n) + …. Put x = a²/p² = (a²/n²)(1 + 2ε + 3ε² + …), that is

  x = (a²/n²) {1 + a²/(qn) + a⁴[1/(4q³n) + 3/(4q²n²)] + …},

and E = (1 + x)^(−1/2) = 1 − x/2 + 3x²/8 − 5x³/16 + …. At order a² only −x/2 contributes, giving −a²/(2n²). At order a⁴ there are −1/(2qn³) from −x/2 and 3/(8n⁴) from 3x²/8. Together,

  E = 1 − a²/(2n²) − (a⁴/(2n⁴))(n/q − ¾) + O(a⁶).   (28)

The first correction is the Schrödinger energy and the second the fine structure; the program confirms both coefficients by symbolic differentiation of (2). At order a⁶ the three terms give −1/(8q³n³) − 3/(8q²n⁴) from −x/2, then (3/8)(2/(qn⁵)) = 3/(4qn⁵) from 3x²/8, and −5/(16n⁶). For n = 2 this is −1/64 − 3/128 + 3/128 − 5/1024 = −21/1024 at q = 1 and −1/512 − 3/512 + 6/512 − 5/1024 = −1/1024 at q = 2. The second value agrees with the expansion of E = √(1 − a²/4), which is (22) for κ = −2. The 2p splitting is therefore

  E(2p3/2) − E(2p½) = (a⁴/32)(1 + 5a²/8 + O(a⁴)),   (29)

since (a⁴/32)(2 − 1) comes from (28) and 20/1024 = (1/32)(5/8). The branch point of γ at a = q sets the radius of convergence of the series in a²: it converges for a < q and diverges for a > q. At a given a the convergence is therefore slowest for j = ½.

One more exact relation gives the weight of the lower component. With the mass restored, H = α·p + βm − a/r has m as its only scale, so E = m f(a). The Hellmann-Feynman theorem gives ∂E/∂m = ⟨β⟩, so in the present units

  ⟨β⟩ = ∫(G² − F²) dr / ∫(G² + F²) dr = E,

and the lower component holds the fraction (1 − E)/2 of the norm. For n_r = 0, where F = −νG, the left side is (1 − ν²)/(1 + ν²), which is E by the definition of ν. The program asserts the relation by quadrature for the states with n_r ≤ 1 and |κ| ≤ 2.

15. Worked example: hydrogen-like silver, Ag⁴⁶⁺

The model is the one above: Dirac equation, point nucleus, infinite nuclear mass. With Z = 47 and α = 0.0072973526,

  a = 0.34297557,  mc² = 510.99895 keV,
  γ = 0.93934432, 1.97037249, 2.98033014 for |κ| = 1, 2, 3.

All three exceed ½, so normalisability alone fixes the behaviour at the origin.

The state 1s½ has κ = −1, n_r = 0. By (22) E = γ = 0.93934432 and λ = a = 0.342976. By (13) f_0 = (0.93934432 − 1)/0.34297557 = −0.176851, and ν = 0.176851, so s_0 = 1 − 0.176851/0.176851 = 0 and the series stops at once. The binding energy is (1 − 0.93934432) × 510.99895 keV = 0.06065568 × 510.99895 keV = 30.995 keV. The lower component carries 0.06065568/2, about 3.0 %, of the norm. The other n_r = 0 levels are E = 1.97037249/2 = 0.98518625 for 2p3/2 and 2.98033014/3 = 0.99344338 for 3d5/2.

The states with n_r = 1, |κ| = 1 have p = η = 1.939344, N² = 1 + 1.878689 + 1 = 3.878689, N = 1.969439, and so E = 1.939344/1.969439 = 0.984719 and λ = 0.342976/1.969439 = 0.174149. Further ν = 0.087745, aν = 0.030094 and D_1 = 2γ + 1 = 2.878689.

For 2s½, κ = −1, f_0 is again −0.176851, because (13) does not involve E, but ν is now smaller:

  s_0 = 1 − 0.176851/0.087745 = −1.0155,
  g_1 = (0.939344 + 1 + 1 + 0.030094)(−1.015518)/2.878689 = −1.04753,
  f_1 = (0.087745 × 0.939344 − 0.342976)(−1.015518)/2.878689 = +0.09192.

The ratio f_1/g_1 = −0.087745 equals −ν, so s_1 = 0. G has its node at ρ = 1/1.047532 = 0.954625, that is at r = 0.954625/0.174149 = 5.48 ħ/mc. In the limit a → 0, f_0 → −a/2 and ν → λ/2 → a/4, so s_0 → −1, g_1 → −1, and the node lies at ρ = 1 with λ = a/2, that is at r = 2/a, which for this a is 5.83 ħ/mc. The relativistic node is closer to the nucleus by 6 % of that value.

For 2p½, κ = +1,

  f_0 = 1.93934432/0.34297557 = 5.654468,
  s_0 = 1 + 5.654468/0.087745 = 65.442,
  g_1 = (0.939344 + 1 − 1 + 0.030094)(65.442163)/2.878689 = 22.0386,
  f_1 = (0.087745 × 2.939344 − 0.342976)(65.442163)/2.878689 = −1.9338.

Again f_1/g_1 = −ν. The zero of the G polynomial is at ρ = −0.045375, outside the physical range, so G has no node, as n − l − 1 = 0 requires. The sign change demanded in part 11 is made by F, which vanishes at ρ = 5.654468/1.933770 = 2.924. Near the nucleus the lower component is 5.65 times the upper one. The reason is in (13): for κ > 0 and small a, f_0/g_0 ≈ 2κ/a, in keeping with the lower spinor Ω_−κm having the smaller orbital momentum, here zero. The upper component overtakes the lower one where 1 + g_1ρ = f_0 + f_1ρ, at ρ = (f_0 − 1)/(g_1 − f_1) = 0.194, that is at r = 1.11 ħ/mc.

The levels up to n = 3 are, as (κ, n_r), energy in mc², and binding energy:

  1s½ (−1, 0): 0.939344323, 30.995 keV
  2s½ (−1, 1) and 2p½ (+1, 1): 0.984719331, 7.808 keV
  2p3/2 (−2, 0): 0.985186246, 7.570 keV
  3s½ (−1, 2) and 3p½ (+1, 2): 0.993261114, 3.444 keV
  3p3/2 (−2, 1) and 3d3/2 (+2, 1): 0.993399782, 3.373 keV
  3d5/2 (−3, 0): 0.993443381, 3.350 keV

The numerical search reproduces all nine printed decimals and finds nothing else in its window. The three unpaired lines are the three n_r = 0 levels.

The 2p splitting is 0.985186246 − 0.984719331 = 0.00046691 mc², or 0.2386 keV. The leading term a⁴/32 gives 0.2210 keV, short by 0.0176 keV, which is 7.4 % of the exact value. The next term of (29) has 5a²/8 = 0.625 × 0.11763 = 0.0735 and adds 0.0162 keV, which brings the estimate to 0.237 keV and accounts for most of the gap. The shortfall sits almost wholly in the j = ½ level: through order a⁴ the binding of 2p½ is 7.7899 keV against the exact 7.8084 keV, while for 2p3/2 it is 7.5690 keV against 7.5698 keV, in line with the ratio 21 to 1 of the a⁶ coefficients. For 1s½ the sequence is 30.055, 30.939 and 30.995 keV for order a², order a⁴ and the exact value.

The forbidden candidate has κ = +1 at E = 0.939344323. Then f_0 = +5.654468, where termination needs −0.176851. By (23) s_0 = 2/0.06065568 = 32.9730, and by (24)

  s_1 = 32.973006 × 2/2.878689 = 22.9084,
  s_2 = 22.908352 × 2/3.878689 = 11.8124,
  s_3 = 11.812421 × 2/4.878689 = 4.8425.

The coefficients decrease, but all are positive and none is zero. The bound of part 9 applies from k ≥ 2γ + 4η = 6γ = 5.64, so K = 6. With g_0 = 1 in both cases, G at ρ = 1, 5, 10, 20 is

  κ = +1: 8.06, 2.63×10², 2.04×10⁴, 2.34×10⁸,
  κ = −1: 0.368, 3.06×10⁻², 3.95×10⁻⁴, 3.44×10⁻⁸.

According to (25), G = (u + v)/2 should rise between ρ = 10 and ρ = 20 by e^10 × 2^(−γ) = 22026 × 0.52147 = 1.1486×10⁴, and the computed values give 2.3391×10⁸/2.0365×10⁴ = 1.1486×10⁴. The angle method says the same in its own terms: at this energy the sine of the difference between outward and inward angles is zero to numerical accuracy for κ = −1 (of order 10⁻¹²) and 0.26 for κ = +1.

The digits above describe the model and serve to compare methods within it. A real Ag⁴⁶⁺ ion differs from it mainly in three ways. The nucleus recoils, which changes binding energies by a relative amount of the order of the electron-to-nucleus mass ratio, roughly 5×10⁻⁶. The nucleus has a finite radius, which modifies the r^γ behaviour at the centre and acts mainly on |κ| = 1. Radiative corrections have the scale (α/π)a⁴mc²/n³, which is 16 eV for the 1s level, times a factor that is not computed here. A correction of that scale, 0.016 keV, would already alter the second decimal of the ground-state binding of 30.995 keV, so the last digits of this value belong to the model and not to the real ion. The last two effects treat κ and −κ differently, so they lift the degeneracy of 2s½ and 2p½, which is a property of the pure 1/r potential. These shifts are small compared with the gaps of several keV between the shells n = 1, 2 and 3, so they move the levels without changing the number of states in each of these shells.

The program and its output follow below.

Calculated quantities

```
Z = 47, alpha = 0.0072973526, a = Z alpha = 0.34297557, mc^2 = 510.99895 keV
gamma(|kappa|=1,2,3) = 0.93934432, 1.97037249, 2.98033014
gamma(1) = 1/2 at Z = 118.68; gamma(1) = 0 at Z = 137.04
state  kappa n_r  E formula (mc^2)  E shooting (mc^2)  binding (keV)
1s1/2  -1  0  0.939344323  0.939344323  30.9950
2s1/2  -1  1  0.984719331  0.984719331  7.8084
2p1/2  +1  1  0.984719331  0.984719331  7.8084
2p3/2  -2  0  0.985186246  0.985186246  7.5698
3s1/2  -1  2  0.993261114  0.993261114  3.4436
3p1/2  +1  2  0.993261114  0.993261114  3.4436
3p3/2  -2  1  0.993399782  0.993399782  3.3727
3d3/2  +2  1  0.993399782  0.993399782  3.3727
3d5/2  -3  0  0.993443381  0.993443381  3.3504
states per shell found by shooting, n=1,2,3: 2, 8, 18
1s1/2 binding to a^2: 30.0550 keV, to a^4: 30.9388 keV
2p1/2 binding to a^2: 7.5137 keV, to a^4: 7.7899 keV
2p3/2 binding to a^2: 7.5137 keV, to a^4: 7.5690 keV
2p3/2 - 2p1/2: exact 0.00046691 mc^2 = 0.2386 keV; a^4/32 = 0.2210 keV
1s1/2: lam = 0.342976 mc/hbar, nu = 0.176851, eta = 0.939344
  k=0: g = 1.000000, f = -0.176851, |s| = 0.000000
2s1/2: lam = 0.174149 mc/hbar, nu = 0.087745, eta = 1.939344
  k=0: g = 1.000000, f = -0.176851, |s| = 1.015518
  k=1: g = -1.047532, f = 0.091916, |s| = 0.000000
  D_1 = 2.878689, f1/g1 = -0.087745, zero of G polynomial at rho = 0.954625
2p1/2: lam = 0.174149 mc/hbar, nu = 0.087745, eta = 1.939344
  k=0: g = 1.000000, f = 5.654468, |s| = 65.442163
  k=1: g = 22.038564, f = -1.933770, |s| = 0.000000
  D_1 = 2.878689, f1/g1 = -0.087745, zero of G polynomial at rho = -0.045375
kappa=+1, n_r=0 candidate, E = 0.939344323 mc^2: f0 = 5.654468, ratio bound from k = 6
  s_0..s_3 = 32.973006, 22.908352, 11.812421, 4.842457
  rho = 1: G(kappa=+1) = 8.0649e+00, G(kappa=-1) = 3.6788e-01
  rho = 5: G(kappa=+1) = 2.6256e+02, G(kappa=-1) = 3.0556e-02
  rho = 10: G(kappa=+1) = 2.0365e+04, G(kappa=-1) = 3.9482e-04
  rho = 20: G(kappa=+1) = 2.3391e+08, G(kappa=-1) = 3.4374e-08
  |sin mismatch| at this E: kappa=-1 9.3e-13, kappa=+1 0.2645
r^-gamma solution, factor per decade inward, Ag: norm 7.5629, 1/r 75.6291
same, a = 0.9 (gamma = 0.435890): norm 0.7444, 1/r 7.4435
model a = 0.9, kappa=-1, shooting E (mc^2): 0.43588989, 0.84731632
model a = 0.9, kappa=+1, shooting E (mc^2): 0.84731632
repulsive a = -47 alpha, kappa=-1, shooting E (mc^2): -0.98471933
repulsive a = -47 alpha, kappa=+1, shooting E (mc^2): -0.93934432, -0.98471933
```
